# Thermopower of a ballistic point contact at a channel threshold

## The system

Two electron reservoirs, one hot and one cold, are joined by a short constriction through which electrons pass without inelastic scattering. Their mean temperature is $T$ and their mean chemical potential is $\mu$. Electrons do not interact inside the constriction, and spin is degenerate.

The summed transmission of the channels at energy $E$ is $M(E)$. Well below $\mu$, on the scale of $kT$, $N$ channels have opened, and they transmit perfectly. One further channel has its threshold near $\mu$. All others open many $kT$ above $\mu$.

Let $e>0$, $\Delta T=T_h-T_c$ and $\Delta\mu=\mu_h-\mu_c$, where $h$ and $c$ label hot and cold. The electrochemical potential of electrons gives the voltage $V=-\mu/e$. The thermopower $S$ is defined at zero current by $V_h-V_c=-S\,\Delta T$.

## (a) Linear response

**Question.** Express the conductance $G$ and the thermopower $S$ through thermal averages of $M$.

**Answer.** In one channel, the states moving in one direction have density $2/(hv)$ per unit length and energy, the 2 being for spin. Multiplying by the velocity $v$ leaves $2/h$, whatever the dispersion. The particle current from hot to cold is therefore

$$I_p=\frac{2}{h}\int M(E)\,[f_h(E)-f_c(E)]\,dE .$$

Each $f$ is a Fermi function of $z=(E-\mu')/kT'$, with the reservoir's own $\mu'$ and $T'$. Small changes about $\mu$ and $T$ give

$$dz=-\frac{d\mu'}{kT}-\frac{(E-\mu)\,dT'}{kT^2}.$$

Let $x=(E-\mu)/kT$ and $f(x)=1/(e^x+1)$. To first order,

$$f_h-f_c=\left(-\frac{df}{dx}\right)\frac{\Delta\mu+kx\,\Delta T}{kT}.$$

This difference is already of first order, so any change of $M$ caused by the bias affects the current only at second order. With $dE=kT\,dx$,

$$I_p=\frac{2}{h}\left(L_0\Delta\mu+k\Delta T\,L_1\right),\qquad L_j=\int M\,x^j\left(-\frac{df}{dx}\right)dx .$$

At $\Delta T=0$ the charge current from hot to cold is $-eI_p$, and the voltage driving it is $V_h-V_c=-\Delta\mu/e$. Their ratio is

$$G=\frac{2e^2}{h}L_0 .$$

At zero current, $\Delta\mu=-k\Delta T\,L_1/L_0$. From the definition of $S$, $-\Delta\mu/e=-S\Delta T$, so

$$S=\frac{\Delta\mu}{e\,\Delta T}=-\frac{k}{e}\frac{L_1}{L_0}.$$

The ratio $L_1/L_0$ is the mean of $(E-\mu)/kT$, weighted by each energy's share in the isothermal conductance. Thermopower thus measures how unequally the contact transmits electrons above and below $\mu$.

## (b) A sharp threshold at the chemical potential

**Question.** Let the next channel open abruptly at $E=\mu$. Find $G$ and $S$, and explain what the $N$ open channels do.

**Answer.** Now $M=N+\theta(x)$. The open thresholds lie so far below $\mu$ that the integrals over those channels may start at $-\infty$. Since $\int_{-\infty}^{\infty}(-df/dx)\,dx=1$ and $\int_0^\infty(-df/dx)\,dx=f(0)=1/2$,

$$L_0=N+\tfrac12 .$$

The weight $-df/dx=1/[4\cosh^2(x/2)]$ is even, so $x(-df/dx)$ is odd and the open channels contribute nothing to $L_1$. Integration by parts gives the rest:

$$L_1=\int_0^\infty x\left(-\frac{df}{dx}\right)dx=\Big[-xf\Big]_0^\infty+\int_0^\infty f\,dx .$$

The boundary term vanishes at both ends. Writing $f=e^{-x}/(1+e^{-x})$,

$$L_1=\Big[-\ln(1+e^{-x})\Big]_0^\infty=\ln2 .$$

Hence

$$G=\frac{2e^2}{h}\left(N+\frac12\right),\qquad S=-\frac{k}{e}\,\frac{\ln2}{N+\frac12}.$$

The hot reservoir has more electrons above $\mu$ and fewer below. An open channel carries equal particle currents in opposite directions from these two changes, and they cancel. The new channel passes only the upper part, so electrons flow from hot to cold until $\mu_h$ has fallen below $\mu_c$. This gives the negative sign. The open channels then act as a shunt: the temperature difference drives no net particle current through them, though they do carry heat, and under the bias they carry a return current. For $N=0$ the magnitude is $2\ln2\,(k/e)$; for large $N$ it falls as $1/N$.

## (c) Is this the largest thermopower?

**Question.** Move the sharp threshold to $\mu+\varepsilon kT$. Find the maximum of $|S|$ for $N\geq1$, and say what happens for $N=0$.

**Answer.** The lower limit of the new channel's integrals becomes $\varepsilon$. The same integration by parts gives

$$L_0=N+f(\varepsilon),\qquad L_1=\ell(\varepsilon)\equiv\varepsilon f(\varepsilon)+\ln(1+e^{-\varepsilon}).$$

The derivative of the logarithm is $-e^{-\varepsilon}/(1+e^{-\varepsilon})=-f(\varepsilon)$. It cancels the $f$ obtained from differentiating $\varepsilon f$, so $\ell'(\varepsilon)=\varepsilon f'(\varepsilon)$. With $s=e|S|/k=L_1/L_0$ and $L_0'=f'$,

$$\frac{ds}{d\varepsilon}=\frac{\varepsilon f'L_0-L_1f'}{L_0^2}=\frac{(-f')(s-\varepsilon)}{L_0}.$$

Since $-f'>0$, the sign is that of

$$s-\varepsilon=\frac{L_1-\varepsilon L_0}{L_0}=\frac{\ln(1+e^{-\varepsilon})-N\varepsilon}{L_0}.$$

For $N\geq1$ the numerator decreases steadily and changes sign once, from positive to negative. The single maximum obeys

$$N\varepsilon=\ln(1+e^{-\varepsilon}),\qquad s_{\max}=\varepsilon .$$

At $\varepsilon=0$ the numerator is $\ln2>0$, so the maximum lies above that point: the threshold must be slightly above $\mu$. Near $\varepsilon=0$ the loss of thermally driven particle current is of second order in $\varepsilon$, while the fall of conductance is of first order.

For $N=1$, setting $y=e^\varepsilon$ gives $y=1+1/y$, or $y^2-y-1=0$. The positive root is $y=(1+\sqrt5)/2$, so $\varepsilon=\ln y=0.4812$. With $k/e=86.17$ µV/K, the maximum is $41.47$ µV/K, against $39.82$ µV/K with the threshold at $\mu$.

For $N=0$ the numerator is positive at every $\varepsilon$, and $|S|$ keeps rising. At large $\varepsilon$, $f\simeq e^{-\varepsilon}$ and $\ell\simeq(\varepsilon+1)e^{-\varepsilon}$, so $s\simeq\varepsilon+1$ while the conductance dies as $e^{-\varepsilon}$. These forms are derived for a perfectly sharp step, with no tunnelling below the threshold.

## (d) How sharp must the threshold be?

**Question.** Near its narrowest point the constriction has the potential $V_0-\frac12m\omega_x^2X^2+\frac12m\omega_y^2Y^2$, with current along $X$. Find the step's shape, and then $S$ for a step centred at $\mu$ when it is narrow and when it is wide compared with $kT$.

**Answer.** The motion separates. The transverse oscillator sets the thresholds $E_n=V_0+(n+\frac12)\hbar\omega_y$, leaving an inverted parabola along $X$. With $\xi=X\sqrt{m\omega_x/\hbar}$ and $\eta=(E-E_n)/\hbar\omega_x$,

$$\psi''+(\xi^2+2\eta)\psi=0 .$$

At large positive $\xi$ the transmitted wave is $B\,\xi^{i\eta-1/2}e^{i\xi^2/2}$. On the far left, the term $A\,|\xi|^{i\eta-1/2}e^{i\xi^2/2}$ has a phase that grows toward the left, so it is the reflected wave.

Follow the solution along a large arc in the upper half of the complex $\xi$ plane. The factor $e^{i\xi^2/2}$ decays in the first quadrant and is the dominant one in the second, so its coefficient can be carried along the arc. Putting $\xi=|\xi|e^{i\pi}$ gives $A=B(e^{i\pi})^{i\eta-1/2}=-iBe^{-\pi\eta}$. The ratio of reflection to transmission is thus $e^{-2\pi\eta}$. As the two add to one, the transmission is

$$P=\frac{1}{1+e^{-2\pi\eta}} .$$

Direct integration of the wave equation at $\eta=-0.3$ gives $0.1318$, as does this formula.

For a threshold at $\mu$, $P(x)=1/(1+e^{-x/w})$ with

$$w=\frac{\hbar\omega_x}{2\pi kT}.$$

Because $P(x)+P(-x)=1$ and the thermal weight is even, the step still contributes $1/2$ to $L_0$. To find $L_1$, regard the smooth step as a sum of sharp steps at positions $u$ with density $p(u)=dP/du$:

$$L_1=\int p(u)\,\ell(u)\,du .$$

*Narrow step, $w\ll1$.* Since $f'(0)=-1/4$, $\ell'(u)\simeq-u/4$ and $\ell(u)\simeq\ln2-u^2/8$. The variance of $p$ is $w^2$ times

$$\int_{-\infty}^{\infty}z^2\left(-\frac{df}{dz}\right)dz=4\int_0^\infty\frac{z\,dz}{e^z+1}=4\sum_{n=1}^\infty\frac{(-1)^{n+1}}{n^2}=\frac{\pi^2}{3}.$$

The first equality is integration by parts on half the line, doubled; the next expands the Fermi function in powers of $e^{-z}$, and the sum is $\pi^2/12$. Therefore

$$L_1\simeq\ln2-\frac{\pi^2w^2}{24}.$$

*Wide step, $w\gg1$.* Over the thermal range $P\simeq\frac12+x/(4w)$. The constant drops out by symmetry, and the same integral gives $L_1\simeq\pi^2/(12w)$. Hence

$$S\simeq-\frac{k}{e}\,\frac{\pi^3kT}{6\hbar\omega_x(N+\frac12)} .$$

This is the Mott regime, in which $S$ vanishes linearly with $T$. The result of part (b) therefore needs $\hbar\omega_x/2\pi\ll kT\ll\hbar\omega_y$, the second condition keeping other thresholds out of the thermal range.

## (e) A gate-defined contact in GaAs

**Question.** Take $\hbar\omega_y=3.0$ meV, $\hbar\omega_x=1.0$ meV, $T=4.0$ K and $N=1$, with a threshold at $\mu$. Evaluate $G$ and $S$, and judge the sharp-step result.

**Answer.** Here $kT=0.3447$ meV. The sharp isolated step gives

$$S=-86.17\times\frac{0.6931}{1.5}=-39.82\ \text{µV/K},\qquad G=1.5\times\frac{2e^2}{h}=116.2\ \text{µS}.$$

The step width is $w=1.0/(2\pi\times0.3447)=0.462$, which is not very small. The narrow-step formula predicts a loss of $\pi^2w^2/24=0.088$ from $\ln2$, or 13%. Full integration gives 9.7%, so the leading correction has the right order of magnitude but overestimates the loss here.

The neighbouring thresholds lie $8.70\,kT$ away on either side. The function $\ell$ is even, because $x(-df/dx)$ integrates to zero between $-u$ and $u$. A sharp neighbour therefore adds about $(1+8.70)e^{-8.70}=0.0016$ to $L_1$. Two of them raise $|S|$ by 0.46%, while their effects on $L_0$ cancel. Smearing of the neighbouring steps increases this gain to 0.62% of the sharp-step value. With both corrections $|S|=36.2$ µV/K, 9.1% below the sharp-step value.

With the energies held fixed and the threshold kept at $\mu$, the saddle model gives these values for $N=1$:

| $T$ (K) | $\lvert S\rvert$ (µV/K) |
|---|---|
| 0.5 | 11.9 |
| 1.0 | 20.5 |
| 2.0 | 29.7 |
| 4.0 | 36.2 |
| 8.0 | 47.0 |

There is no plateau at $39.8$ µV/K. At 0.5 K, $w=3.69$ and the wide-step formula gives $12.8$ µV/K, about 8% above the full value. At 8 K the neighbours are only $4.35\,kT$ away and add about $0.14$ to $L_1$, while smearing of the central step removes only about $0.02$. The thermopower therefore passes above the sharp-step result. The two energy scales, in the ratio 3 to 1, are too close to leave a plateau between these regimes.

## (f) From the model to a measurement

**Question.** For the same contact, estimate the effect of a finite difference $\Delta T=1.0$ K and of the leads. The leads have Fermi energy $E_F=10$ meV, mobility $10^6$ cm²/(V s), effective mass 0.067 electron masses, and a scattering time proportional to energy.

**Answer.** Measure energies from the sharp threshold. The open channel contributes $N\Delta\mu$ to the current integral, and the new one contributes $kT'\ln(1+e^{\mu'/kT'})$ from each reservoir. If the hot side alone shifts, $\mu_c=0$, and zero current requires

$$N\Delta\mu+kT_h\ln(1+e^{\Delta\mu/kT_h})-kT_c\ln2=0 .$$

Using $\ln(1+e^u)\simeq\ln2+u/2+u^2/8$,

$$\left(N+\tfrac12\right)\Delta\mu+k\Delta T\ln2+\frac{(\Delta\mu)^2}{8kT_h}\simeq0 .$$

The last term raises the voltage from $39.82$ to $40.17$ µV, by 0.9%. If the shift is shared equally about the threshold, the quadratic terms of the two reservoirs nearly cancel and the voltage is $39.80$ µV. Linear response is therefore adequate here, with $M$ held fixed.

The leads matter far more. In a diffusive lead the driving term of part (a) is unchanged, but the conductivity $\sigma(E)$ replaces $M$. In two dimensions $\sigma\propto E\tau\propto E^2$, so near $E_F$ it varies as $1+2xkT/E_F$, and

$$|S_{\rm lead}|\simeq\frac{k}{e}\,\frac{2\pi^2}{3}\,\frac{kT}{E_F}\approx19.5\ \text{µV/K}.$$

Suppose the hot lead returns to a voltage probe at $T_c$. Along it the potential changes by $-S_{\rm lead}(T_c-T_h)=+S_{\rm lead}\Delta T$. The total voltage is then $-(S-S_{\rm lead})\Delta T$, whose magnitude is $36.2-19.5\approx17$ µV for 1 K, less than half the sharp-step value. This figure depends on the assumed scattering law: a scattering time independent of energy would halve the lead term and leave about 26 µV.

These parameters are rough typical values for gate-defined contacts in a GaAs electron gas. The ballistic assumption looks reasonable: the mean free path found from the lead mobility is $8.7$ µm, against a saddle length $\sqrt{\hbar/m\omega_x}$ of $34$ nm. Mobility gives little weight to small-angle scattering, however, so the distance between collisions can be much shorter than $8.7$ µm. The sharp-step assumption is the weaker one. It costs about a tenth at 4 K and, in this saddle model, about half at 1 K. Phonon drag in the leads and electron interactions in the constriction are left out, and their size is not estimated here. In GaAs at 4 K phonon drag can exceed the diffusion term if the lattice is heated along with the electrons. A comparison with experiment therefore needs the lead contribution to be known or cancelled, as well as the measured shape of the conductance step. It also needs the temperature difference across the contact: a 10% error there changes the inferred $S$ by about as much as the smearing of the step does at 4 K. Further values are in the numerical output.

## Numbers as computed

```
Temperature: 4.0 K; kT: 0.3447 meV
Subband spacing: 3.0 meV
Saddle energy hbar*omega_x: 1.0 meV
Lead Fermi energy: 10.0 meV
Mobility: 1.0e+06 cm^2/(V s)
Effective mass: 0.067 electron masses
k/e: 86.173 uV/K
Main case N: 1
L0 by integration: 1.500000; L1: 0.693147 (dimensionless)
Conductance: 116.22 uS
Ideal thermopower S: -39.82 uV/K
Magnitude |S| in uV/K: sharp isolated step, full saddle model
  N=0: 119.46, 108.18
  N=1: 39.82, 36.20
  N=2: 23.89, 21.72
  N=3: 17.07, 15.51
Maximum of |S| for a sharp step: threshold above mu, value
  N=1: 0.4812 kT, 41.47 uV/K
  N=2: 0.2812 kT, 24.23 uV/K
  N=3: 0.1995 kT, 17.19 uV/K
N=1 maximum lies at 0.1659 meV above mu
Parabolic barrier: energy/(hbar*omega_x), wave solution, formula
  -0.3: 0.1318, 0.1318
  +0.0: 0.5000, 0.5000
  +0.2: 0.7784, 0.7784
Step width w = hbar*omega_x/(2 pi kT): 0.4617
Subband spacing / kT: 8.703
Main case |S| with neglected effects restored:
  step smearing only: 35.95 uV/K (-9.71 %)
  finite spacing only: 40.01 uV/K (+0.46 %)
  both: 36.20 uV/K (-9.09 %)
Main case |S| of full saddle model against temperature:
  0.5 K: 11.89 uV/K
  1.0 K: 20.46 uV/K
  2.0 K: 29.69 uV/K
  4.0 K: 36.20 uV/K
  8.0 K: 47.00 uV/K
Finite temperature difference: 1.0 K
  ideal linear thermovoltage: 39.82 uV
  mu shift shared equally: 39.796 uV
  mu shift on hot side only: 40.167 uV
Lead diffusion thermopower |S|: 19.47 uV/K
Lead electron density: 2.80e+11 cm^-2
Mean free path: 8.73 um
Saddle length along current: 33.7 nm
Oscillator length across current: 19.5 nm
```
